Fick and Soret balance of vacancies around a hot filament, part 2

How do oxygen vacancies distribute themselves in and around a hot, straight filament in silicon dioxide? They are taken as dilute and neutral, with equal energy on every site and none created or destroyed. Let c be their number per volume, T the steady absolute temperature, k the Boltzmann constant, D the diffusivity, E the hopping barrier and Q* the constant heat of transport (printed as Q in the numerical output). The flux is

J = −D[∇c + (cQ*/(kT²))∇T].

The terms are Fick's flux and the Soret flux; Q* < 0 drives vacancies to the hot side. Without flow through the boundary, the steady profile is

c = Cφ, φ = exp[Q*/(kT)],

with a constant C. With u = c/φ, F = ½∫ φu² dV falls until u is uniform. A constant Soret coefficient S = Q*/(kT²) would instead give, from a reference radius r₀,

c(r)/c(r₀) = exp{−S[T(r) − T(r₀)]}.

In a row of sites i with spacing h, the forward and backward jump rates are

w₊ = w(1−η), w₋ = w(1+η), η = (f−½)hEβ′,

where β = 1/(kT), D = h²w, and f is the fraction of the jump at which the activation energy is collected. Then Q* = (1−2f)E. A prime means a derivative along the row or in r, except in P′.

The core, of radius a and thermal conductivity κ_f, is heated uniformly with power P′ per length. The surrounding oxide, of conductivity κ, is held at T₀ at radius R. At distance r from the axis, with g = P′/(2πκ),

T = T₀ + g ln(R/r), r ≥ a,

T = T₀ + g ln(R/a) + P′(1 − r²/a²)/(4πκ_f), r ≤ a.

Outside the core, the local exponent is

d ln c/d ln r = Q*g/(kT²).

The constant C is still to be fixed.

Q: And the constant C?

A: Let the region inside R be closed, with mean concentration c₀. Its content per length is πR²c₀, and it must equal 2πC∫φr dr taken from 0 to R. Hence

C = c₀R²/(2∫φr dr).

A reservoir at R with concentration c_R would instead give C = c_R exp[−Q*/(kT₀)]. The shape is the same.

Q: Now the numbers.

A: Take a silicon-rich filament in SiO₂ with a = 2 nm, length 40 nm, R = 20 nm and T₀ = 300 K, carrying 40 μA at 2 V. The power is 80 μW, so P′ = 80 μW/40 nm = 2 μW/nm, or 2000 W/m. With κ = 1.4 W/(m K) and κ_f = 5 W/(m K),

g = 2000/(2π × 1.4) = 227 K,

g ln(R/a) = 227.4 × 2.303 = 524 K,

P′/(4πκ_f) = 2000/(4π × 5) = 32 K.

The wall is at about 824 K and the axis at 855 K. This neglects any thermal resistance of the interface between core and oxide. A sharp interface with a conductance of 10⁹ W/(m² K), an assumed value, would make the whole core hotter by a further 2000/(2π × 2×10⁻⁹ × 10⁹) = 159 K. For the vacancies I assume Q* = −0.10 eV and c₀ = 1.0×10²⁰ cm⁻³. Then Q*/k = −1160 K, and the ratio of axis to rim is

exp[−1160 × (1/855.4 − 1/300)] = exp(2.51) = 12.3.

With C from the fixed content, the steady concentrations in units of 10²⁰ cm⁻³ are:

r = 0: T = 855 K, c = 4.07
r = 2 nm: T = 824 K, c = 3.86
r = 5 nm: T = 615 K, c = 2.40
r = 10 nm: T = 458 K, c = 1.25
r = 20 nm: T = 300 K, c = 0.33

The local exponent is −0.39 just outside the wall and −2.9 at the rim, so on a plot of ln c against ln r the profile steepens outwards. The slope dc/dr itself is smaller at the rim than at the wall. A direct numerical balance of the two fluxes on a radial grid, for Q* = −0.10 and +0.10 eV and for barriers of 0 and 0.3 eV, agreed with the closed form to within 0.2 % at every grid point.

Q: What would the constant Soret coefficient have given?

A: Taken at the rim, it gives the exponent 2.93 × (855 − 300)/227 = 7.2, and a ratio of roughly 1300 instead of 12. The difference is the factor T/T₀ = 2.85 in the exponent.

Q: And if your assumed sign is wrong?

A: With Q* = +0.10 eV and the same content, the axis holds 0.17×10²⁰ cm⁻³, about one sixth of the mean. Heat then empties the core. Whether thermal diffusion feeds or starves the filament thus hangs on a sign that this theory does not supply.

Q: You keep saying "steady". How long does it take?

A: This is the weakest point of the full profile. Take E = 1.2 eV and D = 10⁻³ cm²/s × exp[−E/(kT)], both assumed. At the wall the time a²/D is 0.9 ms. At r = 10 nm, D is smaller by

exp[(1.2/k)(1/457.6 − 1/823.5)] = exp(13.5) ≈ 7×10⁵,

so the time r²/D there is 25 × 0.9 ms × 7×10⁵, about 1.6×10⁴ s, or more than four hours. At the rim the factor is exp(29.5), and R²/D comes to about 6×10¹¹ s. The steady profile out to R is a limit that this filament does not reach.

Q: Then the factor of four in the core is fiction.

A: For a practical hold, yes. I followed the time-dependent equation for 1 s from a uniform start at c₀, with the same temperature field. The concentrations after the hold, in 10²⁰ cm⁻³, are:

r = 0: 1.59
r = 3 nm: 1.26
r = 5 nm: 0.94
r = 10 nm: 1.00
r = 20 nm: 1.00

The axis has gained 59 % over the starting value, not 307 %. The oxide at 10 nm has hardly changed, and the core has drawn its vacancies from a ring around it, which is why the value at 5 nm lies below the starting one.

Q: So what is left of your formula?

A: The ratios inside the mobile zone. Between the axis and r = 3 nm the held profile has the ratio 1.259, and so has the formula. Between the axis and 5 nm the held values give 1.585/0.938 = 1.69, and the steady ones give 4.07/2.40 = 1.70. Where diffusion is fast compared with the hold, u = c/φ becomes nearly uniform. The slow oxide outside acts as a wall that recedes with time, so C belongs to the small pool within it. The formula gives the shape there, and the kinetics give the amount.

Q: Does the Soret effect keep the filament in place once I switch the current off?

A: No. With uniform temperature φ is uniform, and Fick's flux alone acts, which drains an enriched core. What keeps the vacancies in place is the loss of mobility. At 300 K the time a²/D for the assumed barrier is 0.9 ms × exp(29.5), about 6×10⁹ s, or some two hundred years. If the filament cools in a time much shorter than 0.9 ms, the hot profile is frozen in. Retention in this model is therefore kinetic, and it rests on the barrier.

Q: And while the current flows, is the filament stable?

A: For a fixed temperature field the steady profile is stable: F falls until it is reached. That does not make every filament stable. One that starts with more vacancies in its core than this profile allows loses the excess to the oxide, and for Q* < 0 the Soret flux only reduces the loss. Vacancies also alter the heating. Suppose that Q* < 0 and that the conductance Σ of the filament grows with its vacancy content. At fixed voltage V the power V²Σ then grows as vacancies arrive, and the core gets hotter. At fixed current I the power I²/Σ falls, and the core cools. As long as a hotter core collects more vacancies, the first feedback amplifies a disturbance and the second damps it. With a fixed stock this has a limit, because the oxide is heated too: the steady contrast between the axis and a radius r < R depends on 1/T(r) − 1/T(0), which tends to zero for very strong heating. Whether the feedback at fixed voltage leads to runaway depends on its gain, which is not calculated here.

Q: Your heat flow ignores the electrodes. A 40 nm filament between two cold metals cannot be treated as infinite.

A: A two-dimensional solution of the heat equation puts electrodes at 300 K at both ends, lets heat flow along core and oxide, and drops the artificial cold cylinder at R. The axis at mid-length is then at 815 K instead of 855 K, and the ratio of its concentration to that of oxide at 300 K is 11.5 instead of 12.3.

The ends bring in something new. Since c = Cφ holds in any geometry, the steady concentration where the filament meets an electrode at 300 K is lower than at mid-length by this same factor of 11.5. For Q* < 0 the Soret flux thus tends to thin the filament at its cold contacts. As with the rim, the cold ends approach this state extremely slowly.

Q: And the conductivity of the oxide changes with temperature.

A: If κ rises by a fraction 6×10⁻⁴ per kelvin above 300 K, an assumed slope, the radial model gives 792 K on the axis and a ratio of 11.1. This is calculated separately from the effect of the electrodes. Both lower the temperature. They reduce the steady contrast by 6 % and 10 %, far less than freezing reduces the enrichment. A lower temperature also slows the approach, because D depends on it exponentially.

Q: You treated the vacancies as dilute. Four times more of them in the core must crowd.

A: A vacancy can move to a site only if that site holds an atom. With N oxygen sites per volume, the jump i → i+1 gains the factor 1 − c_{i+1}/N and its reverse the factor 1 − c_i/N. The flux in the row becomes

J = h[c_i(1 − c_{i+1}/N)w₊ − c_{i+1}(1 − c_i/N)w₋].

With w± = w(1 ∓ η), the part without η is hw(c_i − c_{i+1}), since the products c_i c_{i+1} cancel. This is Fick's term, unchanged. The part with η is −2hwηc(1 − c/N) to leading order, so the Soret term gains the factor 1 − c/N. Zero flux now reads

c′/[c(1 − c/N)] = (Q*/k)(1/T)′.

Because 1/[c(1 − c/N)] = 1/c + 1/(N−c), the left side is the derivative of ln[c/(N−c)]. Hence

c/(N−c) = A exp[Q*/(kT)],

with a new constant A. For N = 4.4×10²² cm⁻³, the axis value drops from 4.07 to 4.05×10²⁰ cm⁻³, a change of 0.6 %. Crowding matters when c is no longer small against N, which a strongly reduced filament may well reach.

Q: You also gave core and oxide the same site energy. The core is a different material.

A: That assumption is far less safe. If the site energy ε varies, its gradient adds cε′/(kT) to the bracket in the flux law, as any force −ε′ does. Across a thin wall T is practically constant at T(a). Zero flux gives ln c a jump of −δε/(kT(a)), where δε is the change in ε. A core lower in energy by Δ therefore has its concentration raised, relative to the oxide just outside, by

exp[Δ/(kT(a))].

For Δ = 0.10 eV and T(a) = 824 K this is exp(1.41) = 4.1. With the values assumed here, this is about as large as the factor 4.07 by which the steady Soret effect raises the axis above the mean. An energy difference also still acts when the current is off.

Q: Oxygen vacancies are often charged. What happens to your neutral picture?

A: It fails. Electrons that compensate the charge can remove the repulsion estimated here, but a vacancy that stays charged is still driven by the applied field. The steady core holds 4.98 vacancies per nm of length, against 1.26 for a uniform distribution. Suppose that the uniform part is compensated and that each of the 3.72 extra vacancies per nm carries one bare charge e. With relative permittivity 3.9, Gauss's law gives the field at the wall as

3.72 e per nm/(2πε₀ × 3.9 × 2 nm) ≈ 14 MV/cm.

The force of the Soret effect is |Q*T′|/T. At the wall it amounts to 0.10 eV × 227/(2 nm × 824) = 0.0138 eV/nm, which equals the force on a charge e in a field of 0.138 MV/cm. The repulsion would be a hundred times stronger, so the steady pile-up could not form. The applied field along the filament, 2 V/40 nm = 0.5 MV/cm, would also drag such a charge with 3.6 times the Soret force at the wall.

Q: How close is any of this to a real memory cell?

A: A filament a few nanometres wide, an oxide of tens of nanometres, a couple of volts and tens of microamperes are illustrative choices, not data from a particular cell, and 1.4 W/(m K) is a rough value for silica near room temperature. The current density, 40 μA over 12.6 nm² or about 3×10⁸ A/cm², is very high and follows from confining the whole current to the core. I know of no established value of Q* for this oxide, so 0.10 eV is an assumption. So is the barrier of 1.2 eV, which stands for some effective hopping process. An isolated neutral vacancy in silica has a much higher barrier. With 4 eV the time a²/D at the wall would be 10¹⁴ s, and nothing would move.

With these assumed values, the assumption of enough time fails badly for short pulses. In a pulse of 1 μs at the wall temperature of the example, the diffusion length √(Dt) is 2 nm × √(10⁻⁶ s/0.9 ms), or 0.07 nm, less than one atomic spacing. The steady enrichment of 4.1 on the axis is 1.6 after a hold of 1 s, and it would be practically absent after such a pulse. For Soret diffusion to shape a filament within a single short pulse, the vacancies must be far more mobile than here, for example because the core is much hotter or the barrier much lower. The effects of many pulses can add up, since little moves in the cold intervals between them. Real cells may also create vacancies and drive charged ones along the field, and then the zero-flux balance is not the whole account. The numerical output below lists the values used.

Computed values

```
core radius, cold radius, length: 2.0, 20.0, 40.0 nm
voltage 2.0 V, current 40 uA
power per length: 2.00 uW/nm
conductivity oxide, core: 1.4, 5.0 W/(m K)
temperature scale g: 227.4 K
core rise, wall to axis: 31.8 K
heat of transport Q: -0.10 eV
mean concentration: 1.00e+20 cm^-3
r (nm), T (K), c steady, c after hold (cm^-3):
   0.0  855.4 4.070e+20 1.585e+20
   2.0  823.5 3.862e+20 1.501e+20
   3.0  731.3 3.233e+20 1.259e+20
   5.0  615.2 2.396e+20 9.383e+19
  10.0  457.6 1.251e+20 9.989e+19
  20.0  300.0 3.302e+19 1.000e+20
steady axis/rim ratio: 12.32
axis c for Q = +0.10 eV: 1.686e+19 cm^-3
local exponent outside wall: -0.389
local exponent at cold rim: -2.932
core vacancies, uniform: 1.26 per nm
core vacancies, steady hot: 4.98 per nm
hopping barrier: 1.2 eV
D prefactor: 1.0e-03 cm^2/s
jump fraction f giving Q: 0.542
hold time: 1.0 s
axis/3 nm ratio, hold: 1.2586
axis/3 nm ratio, law: 1.2587
a^2/D at wall, 1.2 eV: 8.83e-04 s
a^2/D at wall, 4 eV: 1.21e+14 s
axis T with cold electrodes: 815.2 K
axis/ambient ratio at that T: 11.53
oxide conductivity slope: 6.0e-04 per K
axis T with that slope: 791.9 K
axis/rim ratio with that slope: 11.05
oxygen site density: 4.41e+22 cm^-3
axis c with site exclusion: 4.046e+20 cm^-3
core factor for 0.10 eV lower site energy: 4.09
applied axial field: 0.50 MV/cm
Soret force at wall / e: 0.138 MV/cm
oxide relative permittivity: 3.9
self-field of bare charged excess: 13.8 MV/cm
```
